# Quadrupole splitting of nuclear probes in silicon and hexagonal silicon carbide: a numerical check

```python
"""
Result under test: the traceless electric-field-gradient tensor V at a nucleus
vanishes when the surrounding charge has tetrahedral symmetry (Td), and has one
free component Vzz when the charge has only axial symmetry (C3v).
Hence no quadrupole splitting at an undistorted substitutional site in silicon,
and a permitted (not enforced) splitting in hexagonal SiC.

Symbols: V_ij  second derivatives of the potential, traceless part (V/nm^2)
         Q     nuclear quadrupole moment (barn), I nuclear spin
         nu_Q  e Q Vzz / h (MHz)
         stacking letters A, B, C: lateral positions of successive bilayers
Lengths are in nm, charges in units of e.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erfc

rng = np.random.default_rng(7)
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # V nm

# ---- inputs: rough typical values or round model parameters ----
SPIN = 2.5
Q_BARN = 2.4
HALF_LIFE_NS = 11.0
ANTISHIELD = 60.0
BOND_SIC = 0.19
BOND_SI = 0.24
ION_CHARGE = 2.0
SI_NEIGHBOUR_CHARGE = -1.0
PROBE_CHARGE = 4.0
EPS_SI = 12.0
DEFECT_DISTANCE = 2.0
SPRING = 100.0               # N/m
D_INVERSE_CUBE = 3.0         # mean r^-3 of a d electron, in a0^-3
MHZ_PER_GRADIENT = const.e * Q_BARN * 1e-28 * 1e18 / const.h / 1e6


def gradient(points, charges):
    """Field gradient at the origin from point charges."""
    r2 = np.sum(points**2, axis=1)
    w = charges / r2**2.5
    return COULOMB * (3 * np.einsum("n,ni,nj->ij", w, points, points)
                      - np.eye(3) * np.sum(w * r2))


def spin_matrices(spin):
    m = np.arange(spin, -spin - 1, -1)
    up = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(up + up.T) / 2 + 0j, (up - up.T) / 2j, np.diag(m) + 0j]


def quadrupole_operator(tensor, spin):
    s = spin_matrices(spin)
    one = np.eye(len(s[0]))
    total = 0
    for i in range(3):
        for j in range(3):
            term = 1.5 * (s[i] @ s[j] + s[j] @ s[i])
            if i == j:
                term = term - spin * (spin + 1) * one
            total = total + tensor[i, j] * term
    return total


def levels_mhz(tensor):
    h = quadrupole_operator(tensor, SPIN) / (6 * SPIN * (2 * SPIN - 1))
    return np.linalg.eigvalsh(h) * MHZ_PER_GRADIENT


def tetrahedron(bond):
    """Four neighbours, the first along +z."""
    phi = np.radians([90, 210, 330])
    low = np.column_stack([np.sqrt(8) / 3 * np.cos(phi),
                           np.sqrt(8) / 3 * np.sin(phi), -np.ones(3) / 3])
    return bond * np.vstack([[0, 0, 1], low])


# ---- symmetry: number of free components, and random charge clouds ----
permutations = [np.eye(3)[list(p)] for p in itertools.permutations(range(3))]
even_signs = [np.diag(s) for s in itertools.product([1, -1], repeat=3)
              if np.prod(s) == 1]
group_c3v = permutations                                   # axis [111]
group_td = [s @ p for s in even_signs for p in permutations]
assert len(group_td) == 24 and len(group_c3v) == 6


def symmetric_basis():
    basis = [np.diag([1, -1, 0]) / np.sqrt(2), np.diag([1, 1, -2]) / np.sqrt(6)]
    for i, j in [(0, 1), (0, 2), (1, 2)]:
        b = np.zeros((3, 3))
        b[i, j] = b[j, i] = 1 / np.sqrt(2)
        basis.append(b)
    return basis


def free_components(group):
    return np.mean([sum(np.sum(b * (r @ b @ r.T)) for b in symmetric_basis())
                    for r in group])


free_td, free_c3v = free_components(group_td), free_components(group_c3v)
assert abs(free_td) < 1e-12 and abs(free_c3v - 1) < 1e-12

directions = rng.normal(size=(40, 3))
directions /= np.linalg.norm(directions, axis=1)[:, None]
cloud = directions * rng.uniform(0.1, 0.5, size=(40, 1))
cloud_charge = rng.normal(size=40)


def symmetrised_gradient(group):
    points = np.vstack([cloud @ r.T for r in group])
    return gradient(points, np.tile(cloud_charge, len(group)) / len(group))


cloud_td = symmetrised_gradient(group_td)
cloud_c3v = symmetrised_gradient(group_c3v)
assert np.abs(cloud_td).max() < 1e-8
assert np.abs(cloud_c3v).max() > 1e-2
axis = np.ones(3) / np.sqrt(3)
axial_value = axis @ cloud_c3v @ axis
assert np.allclose(cloud_c3v, axial_value * (1.5 * np.outer(axis, axis)
                                           - 0.5 * np.eye(3)), atol=1e-8)

# ---- gradient formula against finite differences of the potential ----
stretched_si = tetrahedron(BOND_SI)
stretched_si[0] *= 1.01
four = np.full(4, SI_NEIGHBOUR_CHARGE)
v_stretched_si = gradient(stretched_si, four)


def potential(x):
    return COULOMB * np.sum(four / np.linalg.norm(stretched_si - x, axis=1))


step = 1e-4
hessian = np.zeros((3, 3))
for i in range(3):
    for j in range(3):
        ei, ej = step * np.eye(3)[i], step * np.eye(3)[j]
        hessian[i, j] = (potential(ei + ej) - potential(ei - ej)
                         - potential(ej - ei) + potential(-ei - ej)) / (4 * step**2)
assert np.abs(hessian - v_stretched_si).max() < 2e-3

# ---- crystals: bilayers stacked along z, probe at the origin ----


def crystal(stacking, site, bond, radius):
    """Positions of the probe's sublattice and of the partner sublattice."""
    a = bond * np.sqrt(8 / 3)
    n = int(radius / (a * np.sqrt(3) / 2)) + 3
    nl = int(radius / (4 * bond / 3)) + 3
    i, j, layer = [g.ravel() for g in np.meshgrid(
        np.arange(-n, n + 1), np.arange(-n, n + 1), np.arange(-nl, nl + 1))]
    letters = np.array(["ABC".index(s) for s in stacking])
    shift = letters[(layer + site) % len(letters)] - letters[site]
    own = np.column_stack([a * (i + j / 2 + shift / 2),
                           a * np.sqrt(3) * (j / 2 + shift / 6),
                           4 * bond / 3 * layer])
    return own, own + np.array([0, 0, bond])


def smooth_sum(points, charges, bond):
    """Direct sum with a smooth spherical cut-off, probe's own ion left out."""
    r = np.linalg.norm(points, axis=1)
    width = 12 * bond
    keep = (r > 1e-6) & (r < 1.8 * width)
    return gradient(points[keep], charges[keep] * np.exp(-(r[keep] / width)**6))


def sic_gradient(stacking, site):
    own, partner = crystal(stacking, site, BOND_SIC, 21.6 * BOND_SIC)
    q = np.repeat([ION_CHARGE, -ION_CHARGE], len(own))
    return smooth_sum(np.vstack([own, partner]), q, BOND_SIC)


def sic_gradient_ewald(stacking, site):
    b = BOND_SIC
    alpha = 1.2 / b
    own, partner = crystal(stacking, site, b, 7 * b)
    pts = np.vstack([own, partner])
    q = np.repeat([ION_CHARGE, -ION_CHARGE], len(own))
    r = np.linalg.norm(pts, axis=1)
    keep = (r > 1e-6) & (r < 7 * b)
    pts, q, r = pts[keep], q[keep], r[keep]
    f = (3 * erfc(alpha * r) / r**3 + 2 * alpha / np.sqrt(np.pi)
         * np.exp(-(alpha * r)**2) * (3 / r**2 + 2 * alpha**2))
    unit = pts / r[:, None]
    near = np.einsum("n,ni,nj->ij", q * f, unit, unit) - np.eye(3) * np.sum(q * f) / 3
    a = b * np.sqrt(8 / 3)
    count = len(stacking)
    cell = np.array([[a, 0, 0], [a / 2, a * np.sqrt(3) / 2, 0],
                     [0, 0, count * 4 * b / 3]])
    integers = np.array([t for t in itertools.product(
        range(-5, 6), range(-5, 6), range(-14, 15)) if any(t)])
    g = 2 * np.pi * integers @ np.linalg.inv(cell).T
    g2 = np.sum(g**2, axis=1)
    structure = np.zeros(len(g))
    for layer in range(count):
        shift = "ABC".index(stacking[(layer + site) % count]) - "ABC".index(stacking[site])
        pos = shift * (cell[0] + cell[1]) / 3 + np.array([0, 0, 4 * b / 3 * layer])
        structure += ION_CHARGE * (np.cos(g @ pos) - np.cos(g @ (pos + [0, 0, b])))
    w = structure * np.exp(-g2 / (4 * alpha**2)) / g2
    far = np.einsum("n,ni,nj->ij", w, g, g) - np.eye(3) * np.sum(w * g2) / 3
    return COULOMB * (near - 4 * np.pi / abs(np.linalg.det(cell)) * far)


# silicon: atoms +2, bond charges -1 at the bond centres
atoms, partners = crystal("ABC", 0, BOND_SI, 21.6 * BOND_SI)
bond_centres = [atoms + v / 2 for v in tetrahedron(BOND_SI)]
silicon_points = np.vstack([atoms, partners] + bond_centres)
silicon_charges = np.repeat([2.0, 2.0, -1.0, -1.0, -1.0, -1.0], len(atoms))
v_silicon = smooth_sum(silicon_points, silicon_charges, BOND_SI)
assert np.abs(v_silicon).max() < 1e-7
# equal outward relaxation of all four neighbours keeps the zero
relaxed = silicon_points.copy()
distance = np.linalg.norm(relaxed, axis=1)
first_shell = np.abs(distance - BOND_SI) < 1e-6
assert first_shell.sum() == 4
relaxed[first_shell] *= 1.05
v_breathing = smooth_sum(relaxed, silicon_charges, BOND_SI)
assert np.abs(v_breathing).max() < 1e-7

v_cubic_sic = sic_gradient("ABC", 0)
v_h = sic_gradient("ABCB", 0)        # neighbouring layers alike: hexagonal site
v_k = sic_gradient("ABCB", 1)        # neighbouring layers differ: cubic-like site
v_2h = sic_gradient("AB", 0)
assert np.abs(v_cubic_sic).max() < 1e-7
for stack, place, value in [("ABCB", 0, v_h), ("ABCB", 1, v_k), ("AB", 0, v_2h)]:
    assert np.abs(sic_gradient_ewald(stack, place) - value).max() < 2e-4
    assert np.abs(value - value[2, 2] * np.diag([-0.5, -0.5, 1])).max() < 1e-7
    assert abs(value[2, 2]) > 5e-3
# for rigid ions in the ideal geometry, Vzz depends only on which layers share
# the probe's lateral position; induced dipoles or a non-ideal c/a change it,
# so the near-zero at the h site belongs to this model
assert abs(v_k[2, 2] - v_2h[2, 2]) < 1e-4
assert abs(v_h[2, 2]) < 0.05 * abs(v_k[2, 2])
shell_sic = tetrahedron(BOND_SIC)
carbon = np.full(4, -ION_CHARGE)
v_first_shell = gradient(shell_sic, carbon)
assert np.abs(v_first_shell).max() < 1e-9

# ---- levels: axial formula against diagonalization in a rotated frame ----
rotation = np.linalg.qr(rng.normal(size=(3, 3)))[0]
nu_k = ANTISHIELD * v_k[2, 2] * MHZ_PER_GRADIENT
nu_h = ANTISHIELD * v_h[2, 2] * MHZ_PER_GRADIENT
levels_k = levels_mhz(ANTISHIELD * rotation @ v_k @ rotation.T)
m_values = np.arange(-SPIN, SPIN + 1)
formula = np.sort(nu_k * (3 * m_values**2 - SPIN * (SPIN + 1))
                  / (4 * SPIN * (2 * SPIN - 1)))
assert np.allclose(levels_k, formula, atol=1e-6)
gaps_k = np.sort([levels_k[2] - levels_k[1], levels_k[4] - levels_k[3]])
assert np.allclose(gaps_k, [0.15 * abs(nu_k), 0.30 * abs(nu_k)], atol=1e-6)
spread_silicon = np.ptp(levels_mhz(ANTISHIELD * v_silicon))
assert spread_silicon < 1e-6
# spin 1/2 has no quadrupole coupling; rank-4 cubic coupling needs spin >= 2
assert np.abs(quadrupole_operator(cloud_c3v, 0.5)).max() < 1e-10


def cubic_rank4_spread(spin):
    h = sum(np.linalg.matrix_power(s, 4) for s in spin_matrices(spin))
    return np.ptp(np.linalg.eigvalsh(h))


assert cubic_rank4_spread(1.5) < 1e-10 and cubic_rank4_spread(2.5) > 0.1

# ---- changing the axial bond in SiC; accidental zero at the k site ----


def axial_change(stretch):
    moved = shell_sic.copy()
    moved[0] *= 1 + stretch
    return gradient(moved, carbon) - v_first_shell


zero_stretch = brentq(lambda s: (v_k + axial_change(s))[2, 2], -0.1, 0.1, xtol=1e-14)
assert np.ptp(levels_mhz(ANTISHIELD * (v_k + axial_change(zero_stretch)))) < 1e-5
v_one_percent = axial_change(0.01)[2, 2]
nu_h_stretched = ANTISHIELD * (v_h[2, 2] + v_one_percent) * MHZ_PER_GRADIENT

# ---- neglected effects ----
nu_si_stretched = ANTISHIELD * v_stretched_si[2, 2] * MHZ_PER_GRADIENT
v_defect = 2 * COULOMB / (EPS_SI * DEFECT_DISTANCE**3)
nu_defect = ANTISHIELD * v_defect * MHZ_PER_GRADIENT
field = COULOMB / (EPS_SI * DEFECT_DISTANCE**2)              # V/nm
shift_probe = PROBE_CHARGE * field / (SPRING / const.e * 1e-18)
v_shifted = gradient(tetrahedron(BOND_SI) - [0, 0, shift_probe], four)
nu_shifted = ANTISHIELD * v_shifted[2, 2] * MHZ_PER_GRADIENT
# angular averages of 3 cos^2 - 1 for the two E-type d orbitals
x, w = np.polynomial.legendre.leggauss(12)
density_z2, density_x2y2 = (3 * x**2 - 1)**2, (1 - x**2)**2
angle_z2 = np.sum(w * density_z2 * (3 * x**2 - 1)) / np.sum(w * density_z2)
angle_x2y2 = np.sum(w * density_x2y2 * (3 * x**2 - 1)) / np.sum(w * density_x2y2)
assert abs(angle_z2 - 4 / 7) < 1e-12 and abs(angle_z2 + angle_x2y2) < 1e-12
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
v_d = -COULOMB * D_INVERSE_CUBE / bohr_nm**3 * angle_z2
nu_d = v_d * MHZ_PER_GRADIENT
lifetime = HALF_LIFE_NS / np.log(2)
natural_limit = 1e3 / (2 * np.pi * lifetime)

# ---- output ----
print("INPUTS (rough values or round model parameters)")
print(f"nuclear spin of the Ta level: {SPIN}")
print(f"quadrupole moment: {Q_BARN} barn")
print(f"half-life of the level: {HALF_LIFE_NS} ns")
print(f"antishielding factor: {ANTISHIELD:.0f}")
print(f"bond length SiC: {BOND_SIC} nm; Si: {BOND_SI} nm")
print(f"ion charge in SiC: +/-{ION_CHARGE} e")
print("silicon model: atoms +2 e, bond charges -1 e")
print(f"nu_Q per unit gradient: {MHZ_PER_GRADIENT:.5f} MHz per V/nm^2")
print("SYMMETRY")
print(f"free gradient components, Td: {abs(free_td):.0f}; C3v: {free_c3v:.0f}")
print(f"random cloud made Td, largest |V|: {np.abs(cloud_td).max():.1e} V/nm^2")
print(f"same cloud made C3v, axial V: {axial_value:.2f} V/nm^2")
print("HOST GRADIENTS (rigid point charges, ideal c/a, before antishielding)")
print(f"silicon, largest |V|: {np.abs(v_silicon).max():.1e} V/nm^2")
print(f"silicon, 4 bonds 5% longer: {np.abs(v_breathing).max():.1e} V/nm^2")
print(f"cubic SiC, largest |V|: {np.abs(v_cubic_sic).max():.1e} V/nm^2")
print(f"SiC ideal first shell alone: {np.abs(v_first_shell).max():.1e} V/nm^2")
print(f"4H-SiC k site, Vzz: {v_k[2, 2]:.3f} V/nm^2")
print(f"2H-SiC site, Vzz: {v_2h[2, 2]:.3f} V/nm^2")
print(f"4H-SiC h site, Vzz: {v_h[2, 2]:.4f} V/nm^2")
print("SPLITTINGS (with antishielding)")
print(f"k site, Vzz at nucleus: {ANTISHIELD * v_k[2, 2]:.0f} V/nm^2")
print(f"k site, the same: {ANTISHIELD * v_k[2, 2] * 1e-3:.2f} x 10^21 V/m^2")
print(f"k site, nu_Q: {nu_k:.1f} MHz")
print(f"k site, level gaps: {gaps_k[0]:.1f} and {gaps_k[1]:.1f} MHz")
print(f"h site, nu_Q: {nu_h:.3f} MHz")
print(f"silicon, total level spread: {spread_silicon:.1e} MHz")
print("AXIAL BOND IN SiC")
print(f"change of Vzz for 1% longer axial bond: {v_one_percent:.2f} V/nm^2")
print(f"h site, nu_Q with that bond: {nu_h_stretched:.1f} MHz")
print(f"axial bond change that cancels k site: {100 * zero_stretch:.2f} %")
print("NEGLECTED EFFECTS")
print(f"silicon here is four neighbours alone, no bond charges; charge of each: {SI_NEIGHBOUR_CHARGE} e")
print(f"silicon, one bond 1% longer, nu_Q: {nu_si_stretched:.1f} MHz")
print(f"unit charge at {DEFECT_DISTANCE} nm, permittivity {EPS_SI:.0f}: nu_Q {nu_defect:.3f} MHz")
print(f"its field at the probe: {10 * field:.2f} MV/cm")
print(f"probe charge {PROBE_CHARGE:.0f} e, spring {SPRING:.0f} N/m: shift {shift_probe:.2e} nm")
print(f"nu_Q from that shift: {nu_shifted:.2f} MHz")
print(f"d-orbital angular factors: {angle_z2:.4f} and {angle_x2y2:.4f}")
print(f"mean r^-3 of the d electron: {D_INVERSE_CUBE} a0^-3")
print(f"one d(z2) electron, nu_Q: {nu_d:.0f} MHz")
print(f"mean life: {lifetime:.1f} ns; natural limit 1/(2 pi tau): {natural_limit:.1f} MHz")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (rough values or round model parameters)
nuclear spin of the Ta level: 2.5
quadrupole moment: 2.4 barn
half-life of the level: 11.0 ns
antishielding factor: 60
bond length SiC: 0.19 nm; Si: 0.24 nm
ion charge in SiC: +/-2.0 e
silicon model: atoms +2 e, bond charges -1 e
nu_Q per unit gradient: 0.05803 MHz per V/nm^2
SYMMETRY
free gradient components, Td: 0; C3v: 1
random cloud made Td, largest |V|: 2.7e-13 V/nm^2
same cloud made C3v, axial V: -556.69 V/nm^2
HOST GRADIENTS (rigid point charges, ideal c/a, before antishielding)
silicon, largest |V|: 1.1e-10 V/nm^2
silicon, 4 bonds 5% longer: 1.7e-10 V/nm^2
cubic SiC, largest |V|: 5.8e-11 V/nm^2
SiC ideal first shell alone: 6.5e-13 V/nm^2
4H-SiC k site, Vzz: -27.099 V/nm^2
2H-SiC site, Vzz: -27.099 V/nm^2
4H-SiC h site, Vzz: 0.0724 V/nm^2
SPLITTINGS (with antishielding)
k site, Vzz at nucleus: -1626 V/nm^2
k site, the same: -1.63 x 10^21 V/m^2
k site, nu_Q: -94.4 MHz
k site, level gaps: 14.2 and 28.3 MHz
h site, nu_Q: 0.252 MHz
silicon, total level spread: 8.6e-11 MHz
AXIAL BOND IN SiC
change of Vzz for 1% longer axial bond: 24.70 V/nm^2
h site, nu_Q with that bond: 86.2 MHz
axial bond change that cancels k site: 1.10 %
NEGLECTED EFFECTS
silicon here is four neighbours alone, no bond charges; charge of each: -1.0 e
silicon, one bond 1% longer, nu_Q: 21.3 MHz
unit charge at 2.0 nm, permittivity 12: nu_Q 0.104 MHz
its field at the probe: 0.30 MV/cm
probe charge 4 e, spring 100 N/m: shift 1.92e-04 nm
nu_Q from that shift: -3.88 MHz
d-orbital angular factors: 0.5714 and -0.5714
mean r^-3 of the d electron: 3.0 a0^-3
one d(z2) electron, nu_Q: -967 MHz
mean life: 15.9 ns; natural limit 1/(2 pi tau): 10.0 MHz
ALL CHECKS PASSED
```
